# Width of a surface structure transition in chemical potential

## Problem

Ab initio surface thermodynamics compares the free energies of candidate surface structures and draws a sharp line where the most stable one changes. At growth temperature the change is gradual if the surface cells interact only weakly. This sheet finds how gradual.

A surface is divided into identical cells. Each cell is in structure A or structure B, independently of its neighbours. Neither structure is degenerate. B holds $n>0$ more atoms of one species than A, and these atoms are exchanged with a reservoir of chemical potential $\mu$ at temperature $T$.

**(a)** Let $\theta$ be the mean fraction of cells in structure B. Show that, at fixed $T$, $\theta$ rises from 0.1 to 0.9 over the interval $\Delta\mu = 2\ln(9)\,kT/n$, where $k$ is Boltzmann's constant. What changes if the structures are degenerate?

**(b)** On an Al-polar AlN surface, each $(2\times2)$ cell carries either one N adatom (A) or one Al adatom (B). The surface is in equilibrium with bulk AlN. Find the effective $n$ for a sweep of the Al chemical potential, then the 10, 50 and 90 percent points and the corresponding Al vapour pressures. Use the following values:

- temperature 1100 K, so $kT=0.09479$ eV;
- AlN formation energy $H=3.0$ eV (rough);
- cell free-energy difference $\Delta F=2.6$ eV (a chosen model value);
- saturated Al vapour pressure $p_{\rm sat}=1.0\times10^{-6}$ Torr (rough).

**(c)** Which assumptions matter most for these numbers?

## Hints

1. With the reservoir included, the statistical weight of a structure depends on its free energy minus $\mu$ times its number of exchanged atoms.
2. Work with the odds $\theta/(1-\theta)$ instead of $\theta$. Their logarithm is linear in $\mu$.
3. In (b), two species are exchanged, but equilibrium with the solid leaves one independent chemical potential. Eliminate the other before counting atoms.
4. At fixed temperature, the chemical potential of an ideal monatomic vapour is $kT\ln p$ plus a constant.

## Solution

### (a) The width

Let $F_s$ be the free energy of a cell in structure $s$ at fixed composition, vibrations included, and $n_s$ its number of exchangeable atoms. The reservoir fixes $T$ and $\mu$, so the weight of the structure is

$$
W_s=\exp\left[-\frac{F_s-n_s\mu}{kT}\right].
$$

For $M$ independent cells, both the free energies and the atom numbers add. The weight of a whole configuration is therefore a product of cell weights, and the sum over all configurations is $(W_A+W_B)^M$. Each cell then has the same probability of being in B:

$$
\theta=\frac{W_B}{W_A+W_B}.
$$

Since $1-\theta=W_A/(W_A+W_B)$, the odds are

$$
\frac{\theta}{1-\theta}=\frac{W_B}{W_A}
=\exp\left[\frac{n\mu-\Delta F}{kT}\right],
$$

with $n=n_B-n_A$ and $\Delta F=F_B-F_A$. The sign of the exponent is as expected: a higher $\mu$ favours the structure that holds more atoms. Taking the logarithm and solving for $\mu$ gives

$$
\mu(\theta)=\frac{\Delta F}{n}+\frac{kT}{n}\ln\frac{\theta}{1-\theta}.
$$

This step treats $\Delta F$ as independent of $\mu$, which holds when each structure has a fixed composition. At $\theta=0.9$ the odds are $0.9/0.1=9$; at $\theta=0.1$ they are $0.1/0.9=1/9$. Hence

$$
\mu(0.9)-\mu(0.1)=\frac{kT}{n}\left[\ln 9-\ln\frac19\right]
=\frac{2\ln(9)\,kT}{n}\approx 4.394\,\frac{kT}{n}.
$$

The free-energy difference has cancelled. It sets where the transition lies, at $\mu_{1/2}=\Delta F/n$, but not how wide it is. An error $\delta$ in a computed $\Delta F$ thus displaces the whole window by $\delta/n$ without stretching it.

The factor $1/n$ arises because a change $d\mu$ alters the free-energy balance between the structures by $n\,d\mu$. A structure change that takes more atoms from the reservoir responds more sharply. In the limit $T\to0$ the width vanishes and the sharp line of the usual phase diagram returns. For $n=0$ the odds do not depend on $\mu$, and no sweep of $\mu$ can drive the transition.

If the structures have degeneracies $g_A$ and $g_B$, the weights become $g_AW_A$ and $g_BW_B$. The odds are multiplied by $g_B/g_A$, so

$$
\mu(\theta)=\frac{\Delta F}{n}-\frac{kT}{n}\ln\frac{g_B}{g_A}
+\frac{kT}{n}\ln\frac{\theta}{1-\theta}.
$$

The new term is the same at every $\theta$ and cancels from the width. The midpoint $\Delta F/n$ therefore requires equal degeneracies, but the width does not.

### (b) N adatom against Al adatom

Measure $\mu_{\rm Al}$ from bulk Al and $\mu_{\rm N}$ from half the energy of a N$_2$ molecule, and refer $\Delta F$ to the same zeros. Equilibrium with bulk AlN requires

$$
\mu_{\rm Al}+\mu_{\rm N}=-H.
$$

The thermal parts of the free energies of bulk Al and AlN are neglected in this rough value of $H$. The measured formation enthalpy at room temperature is about 3.3 eV; using it with the same $\Delta F$ would lower the midpoint found below by 0.15 eV. Going from A to B adds one Al atom and removes one N atom, so $n\mu$ in the odds is replaced by

$$
\mu_{\rm Al}-\mu_{\rm N}
=\mu_{\rm Al}-(-H-\mu_{\rm Al})
=2\mu_{\rm Al}+H.
$$

The coefficient of $\mu_{\rm Al}$ is the effective atom number, $n=2$, although each cell gains only one Al atom. Raising $\mu_{\rm Al}$ favours the Al adatom directly and, by lowering $\mu_{\rm N}$, also disfavours the N adatom. The odds are now

$$
\frac{\theta}{1-\theta}=\exp\left[\frac{2\mu_{\rm Al}+H-\Delta F}{kT}\right].
$$

At the midpoint the exponent vanishes:

$$
\mu_{1/2}=\frac{\Delta F-H}{2}=\frac{2.6-3.0}{2}\ {\rm eV}=-0.200\ {\rm eV}.
$$

The width is

$$
\Delta\mu_{\rm Al}=\frac{4.3944\times0.09479\ {\rm eV}}{2}=0.2083\ {\rm eV}.
$$

Half of it lies on each side of the midpoint, so the 10 and 90 percent points are $-0.304$ eV and $-0.096$ eV. Both lie below $\mu_{\rm Al}=0$, above which Al droplets would be favoured. As a test that does not use the inverted formula, the weights of all 65536 configurations of 16 such cells were summed explicitly and the two points found numerically. Their separation is also 0.2083 eV.

For the pressures, treat the Al vapour as an ideal monatomic gas. Bulk Al is in equilibrium with its saturated vapour, so $\mu_{\rm Al}=0$ at $p_{\rm sat}$, and at fixed $T$

$$
\mu_{\rm Al}=kT\ln\frac{p}{p_{\rm sat}},\qquad
p=p_{\rm sat}\,e^{\mu_{\rm Al}/kT}.
$$

At the midpoint, $p=10^{-6}\exp(-0.200/0.09479)$ Torr $=1.2\times10^{-7}$ Torr. The 10 and 90 percent pressures are $4.0\times10^{-8}$ and $3.6\times10^{-7}$ Torr. Their ratio follows from the width alone:

$$
\frac{p_{90}}{p_{10}}=\exp\left[\frac{\Delta\mu_{\rm Al}}{kT}\right]
=\exp\left[\frac{2\ln9}{n}\right]=81^{1/n}=9.
$$

The change from 10 to 90 percent Al adatoms thus takes about one decade of Al pressure in this model. The ratio depends on neither $T$ nor $\Delta F$, provided $T$ is held fixed during the sweep.

### (c) What the numbers depend on

**The link between the chemical potentials.** Suppose a separate nitrogen source holds $\mu_{\rm N}$ at its midpoint value, $-2.8$ eV, while $\mu_{\rm Al}$ is swept. The bias then changes only through the Al atom, so $n=1$. The width doubles to 0.4166 eV and the pressure ratio becomes 81. Below the midpoint, however, $\mu_{\rm Al}+\mu_{\rm N}<-H$ and bulk AlN is unstable against decomposition, so the lower half of this window has a meaning only if decomposition is slow compared with the exchange of adatoms. The 90 percent point moves to $\mu_{\rm Al}=+0.008$ eV, just past the droplet limit, so Al droplets become favourable shortly before the sweep is complete. Of the effects evaluated here, this changes the width most.

If growth instead keeps a constant supersaturation $\sigma$, so that $\mu_{\rm Al}+\mu_{\rm N}=-H+\sigma$, the bias becomes $2\mu_{\rm Al}+H-\sigma$. The width is unchanged and the midpoint rises by $\sigma/2$, which is 0.05 eV for $\sigma=0.10$ eV.

**Vibrations.** If $\Delta F$ was computed without vibrations, their partition functions enter like degeneracies. A harmonic mode of quantum $\hbar\omega$ contributes $1/[2\sinh(\hbar\omega/2kT)]$. With three modes per adatom, at roughly 60 meV for N and 30 meV for Al, the adatom modes alone move the midpoint by

$$
\frac{3kT}{2}\ln\frac{\sinh(0.030\ {\rm eV}/2kT)}{\sinh(0.060\ {\rm eV}/2kT)}
=-0.10\ {\rm eV}.
$$

The softer Al adatom gains more entropy, which by itself favours it at lower $\mu_{\rm Al}$. This shift is about half the window, while the width at fixed $T$ stays the same. It is not the whole thermal shift. The thermal free energies of bulk Al (liquid at 1100 K) and AlN enter through the zero of $\mu_{\rm Al}$ and through $H$. They are not counted here. A rough estimate from tabulated data for liquid Al and a Debye model for AlN puts them near $+0.3$ eV together, which outweighs the adatom term and moves the midpoint the other way. A prediction for a real surface must include all of these terms.

**Temperature.** At fixed Al pressure, a temperature error changes $\mu_{\rm Al}$ mainly through $p_{\rm sat}$. With the Clausius–Clapeyron relation $d\ln p_{\rm sat}/dT=L/kT^2$, where $L$ is the heat of vaporization per atom,

$$
\left(\frac{\partial\mu_{\rm Al}}{\partial T}\right)_p
=k\ln\frac{p}{p_{\rm sat}}-kT\,\frac{L}{kT^2}
=\frac{\mu_{\rm Al}-L}{T}.
$$

For $L\approx3.2$ eV and an error of $+10$ K at the midpoint, the shift is $(-0.2-3.2)\times10/1100$ eV $=-0.031$ eV, or 15 percent of the width. This counts the Al reservoir alone; changes of $\Delta F$ and $H$ with temperature are not included.

**Comparison with real growth.** A temperature near 1100 K is typical of molecular-beam epitaxy of AlN. The value of $\Delta F$ was chosen to place the window just below the droplet limit; it is not a computed property of AlN, and a real surface may prefer other structures in this range. The assumption of equilibrium is also open to doubt. At the midpoint pressure, with the vapour at 1100 K, the impingement rate $p/\sqrt{2\pi mkT}$ ($m$ is the mass of an Al atom) on a cell of 0.335 nm² gives one Al arrival per 12 s on average. If the atoms come from the vapour alone, each change from A to B needs two arrivals, one to bind the N adatom into AlN and one to become the new adatom, so about 24 s at the least. A pressure sweep must be slow on this scale for the populations to follow. An AlN layer holds four Al atoms per cell, so this flux supports less than 20 nm of growth per hour, which is slow for molecular-beam epitaxy. Growth driven by an independent nitrogen supply can also break the link with bulk AlN. In the limit of fixed $\mu_{\rm N}$, that doubles the width, as found above, but it also moves the midpoint to $\Delta F+\mu_{\rm N}$. The value $-2.8$ eV used above corresponds at 1100 K to an N$_2$ pressure below $10^{-12}$ Torr. Equilibrium with $10^{-5}$ Torr of N$_2$ would give $\mu_{\rm N}\approx-2.0$ eV and a midpoint near $+0.6$ eV, so with the chosen $\Delta F$ the whole window would lie beyond the droplet limit.

## Variation 1: neighbouring cells interact

*Each pair of neighbouring B cells lowers the energy by $w$, and each cell has $z$ neighbours. Find the width in mean field.*

A cell in B gains $w$ for every neighbour that is also in B. Mean field replaces the number of such neighbours by its average, $z\theta$, so $\Delta F$ becomes $\Delta F-zw\theta$:

$$
\mu(\theta)=\frac1n\left[\Delta F-zw\theta+kT\ln\frac{\theta}{1-\theta}\right].
$$

Subtracting the values at 0.1 and 0.9 gives

$$
\Delta\mu=\frac{2\ln(9)\,kT-0.8\,zw}{n}.
$$

Attraction ($w>0$) narrows the window, because B cells already present help to create more. Repulsion ($w<0$) widens it.

The result is correct to first order in $w$. Let $\sigma_i=1$ for a B cell and 0 otherwise. At fixed $\mu$, perturbation theory about independent cells gives $\delta\theta=(w/kT)\sum_j{\rm Cov}(\sigma_i,\sigma_i\sigma_j)$, summed over the $z$ neighbours of cell $i$, since pairs that do not contain $i$ are uncorrelated with it. Each covariance is $\theta^2-\theta\cdot\theta^2=\theta^2(1-\theta)$, so $\delta\theta=zw\theta^2(1-\theta)/kT$. The mean-field odds give the same: a change $zw\theta/kT$ in their logarithm, multiplied by $\theta(1-\theta)$.

The $(2\times2)$ cells form a triangular lattice with $z=6$. For $w=10$ meV and $n=2$, the correction is $0.8\times6\times0.010/2=0.024$ eV and the width is 0.1843 eV. Exact summation for 16 cells with periodic boundaries gives 0.1845 eV, about 11 percent below the independent-cell value. For $w=-10$ meV, the mean-field and exact 16-cell widths are 0.2323 and 0.2325 eV.

The mean-field formula fails for strong attraction. The slope $d\mu/d\theta=[kT/\theta(1-\theta)-zw]/n$ is smallest at $\theta=1/2$, where it equals $(4kT-zw)/n$. If $zw>4kT$ it is negative there, and mean field predicts a jump in coverage instead of a smooth rise. Mean field places this threshold too low: on the triangular lattice the exact coverage stays continuous up to $zw=6\ln(3)\,kT\approx6.6\,kT$. Here $zw=0.06$ eV is well below $4kT=0.38$ eV.

## Variation 2: a bare cell as third structure

*In the AlN example, a cell may also carry no adatom. At the midpoint, this bare structure lies $\varepsilon=0.30$ eV (a chosen value) above the other two. Find the width for the Al adatom.*

Going from the N adatom to the bare cell removes one N atom, which adds $\mu_{\rm N}=-H-\mu_{\rm Al}$ to the free-energy difference. That difference therefore falls by one unit of $\mu_{\rm Al}$, while the difference for the Al adatom falls by two. Define

$$
y=\exp\left[\frac{\mu_{\rm Al}-\mu_{1/2}}{kT}\right],\qquad
t=e^{-\varepsilon/kT}.
$$

Relative to the N adatom, the weights of the bare cell and the Al adatom are $ty$ and $y^2$, so

$$
\theta_{\rm Al}=\frac{y^2}{1+ty+y^2}.
$$

Setting this to 0.9 gives $y^2-9ty-9=0$; setting it to 0.1 gives $9y^2-ty-1=0$. The positive roots are

$$
y_{90}=\frac{9t+\sqrt{81t^2+36}}{2},\qquad
y_{10}=\frac{t+\sqrt{t^2+36}}{18},
$$

and the width is $kT\ln(y_{90}/y_{10})$. For $t=0$ the roots are 3 and 1/3, which returns $kT\ln9$, the two-structure result for $n=2$.

To first order in $t$, $\ln y_{90}=\ln3+3t/2$ and $\ln y_{10}=-\ln3+t/6$, so the window widens by $\tfrac43\,t\,kT$. Bare cells take part of the population at both ends, so both points move to higher $\mu_{\rm Al}$: the upper one by $\tfrac32\,t\,kT$, the lower one by only $\tfrac16\,t\,kT$.

With $\varepsilon=0.30$ eV, the bare fraction at the midpoint is $t/(2+t)=2.1$ percent. The width grows from 0.2083 to 0.2136 eV, an increase of $4t/(3\ln 9)\approx2.6$ percent. The two-structure law is thus a good approximation here because $\varepsilon$ is about three times $kT$; it worsens as $\varepsilon$ falls towards $kT$.

## Table of computed values

```
Temperature (rough): 1100 K
Thermal energy kT: 0.09479 eV
ln 9: 2.1972; 2 ln 9: 4.3944
AlN formation energy H (rough): 3.0 eV
Cell free-energy difference dF (chosen): 2.6 eV
Effective atom number n: 2
Width by the law for n = 1: 0.4166 eV
Width by the law for n = 2: 0.2083 eV
Width by the law for n = 3: 0.1389 eV
Width from enumeration, example: 0.2083 eV
mu_Al at 10 percent: -0.3041 eV
mu_Al at 50 percent: -0.2000 eV
mu_Al at 90 percent: -0.0959 eV
mu_N at midpoint: -2.8000 eV
Saturated Al pressure (rough): 1.0e-06 Torr
Al pressure at 10 percent: 4.04e-08 Torr
Al pressure at 50 percent: 1.21e-07 Torr
Al pressure at 90 percent: 3.64e-07 Torr
Pressure ratio 90/10 percent: 9.000
--- Sizes of neglected effects ---
Fixed mu_N: width 0.4166 eV
Fixed mu_N: mu_Al at 90 percent +0.0083 eV
Degeneracy g_B/g_A = 3: midpoint shift -0.0521 eV
Vibration quanta N, Al adatom (rough): 60, 30 meV
Vibrations: midpoint shift -0.1003 eV
Pair energy size w (chosen): 10 meV
Attraction: exact 16-cell width 0.1845 eV
Attraction: mean-field width 0.1843 eV
Repulsion: exact 16-cell width 0.2325 eV
Repulsion: mean-field width 0.2323 eV
Bare cell above crossing (chosen): 0.30 eV
Bare-cell fraction at the crossing: 2.07 percent
Three structures: Al-adatom width 0.2136 eV
Supersaturation (chosen): 0.10 eV
Supersaturation: midpoint shift +0.0500 eV
Al heat of vaporization (rough): 3.2 eV
Temperature error (chosen): 10 K
Temperature error: mu_Al shift -0.0309 eV
Its size over the width: 14.8 percent
Lattice constant a (rough): 0.311 nm
Area of a (2 x 2) cell: 0.335 nm^2
Time between Al arrivals per cell: 12.1 s
```
